# Valley splitting of a two-valley chain with hard walls

## Problem

A thin crystalline film is modelled by a chain of $N$ layers with spacing $d$. One orbital per layer has on-site energy $\varepsilon$. It is coupled to first neighbours by $v$ and to second neighbours by $u>0$, with $|v|<4u$. All bonds that would leave the film are cut. Spin plays no part and doubles every level.

(a) Find the splitting of the two lowest levels for a thick film, and its dependence on $N$.

(b) Evaluate it for $N=37$ and $N=38$, with the following model inputs, chosen to resemble a (001) silicon film between SiO2 layers: $d=0.136$ nm, longitudinal mass $m=0.92\,m_e$, and valleys at 0.85 of the distance to the zone boundary. That boundary corresponds to a phase of $\pi/2$ per layer.

## The bulk valleys

Let $k$ be the phase per layer. A Bloch wave $e^{ikj}$ has energy $\varepsilon+2v\cos k+2u\cos2k$. Define $k_0$ by $\cos k_0=-v/(4u)$, with $0<k_0<\pi$, and choose $\varepsilon=2u+4u\cos^2k_0$. Since $\cos2k=2\cos^2k-1$,

$$E(k)=4u(\cos k-\cos k_0)^2 .$$

The two valleys lie at $\pm k_0$, with energy zero. Near a minimum, $\cos k-\cos k_0\approx-(k-k_0)\sin k_0$. Comparing with $\hbar^2(k-k_0)^2/(2md^2)$ gives

$$\frac{\hbar^2}{md^2}=8u\sin^2k_0 .$$

For the film, $k_0=0.85\,\pi/2=0.425\pi$, $\sin k_0=0.9724$ and $\cos k_0=0.2334$. With $\hbar^2/m_e=0.0762$ eV nm²,

$$u=\frac{0.0762}{8(0.92)(0.136)^2(0.9724)^2}\ \text{eV}=0.592\ \text{eV},$$

and $v=-4u\cos k_0=-0.553$ eV.

## A tempting solution

A hard wall suggests a standing wave that vanishes on the first missing layer at each end:

$$\psi_j=\sin kj,\qquad k=\frac{n\pi}{N+1}.$$

The two lowest levels would then come from the two allowed $k$ nearest to $k_0$. Write $k_0(N+1)/\pi=n+f$ with $0\le f<1$. The distances from $k_0$ are $f\pi/(N+1)$ and $(1-f)\pi/(N+1)$, so the quadratic band gives

$$\Delta E\approx\frac{4\pi^2u\sin^2k_0}{(N+1)^2}\,|1-2f| .$$

This oscillates under an inverse-square envelope. For $N=37$, $k_0(N+1)/\pi=16.15$ and $f=0.15$. The prefactor is 15.3 meV and the splitting is about 11 meV.

## Where it fails

The second-neighbour bond reaches two layers past the end. In the infinite chain, the equation at layer 1 contains $v\psi_0+u\psi_{-1}$, and that at layer 2 contains $u\psi_0$. The cut chain has neither term. A solution of the infinite-chain equation therefore solves the cut chain if and only if

$$\psi_0=\psi_{-1}=0,\qquad \psi_{N+1}=\psi_{N+2}=0 .$$

The trial wave has $\psi_0=0$ but $\psi_{-1}=-\sin k$. Acting on it with the cut Hamiltonian leaves an extra $u\sin k$ at layer 1, and a matching term at layer $N$.

This residue is not a small correction. The normalised wave has squared prefactor $2/(N+1)$, so the two ends add

$$2\cdot\frac{2}{N+1}\,u\sin^2k=\frac{4u\sin^2k}{N+1}$$

to its mean energy. This falls only as $1/N$, whereas the claimed splitting falls as $1/N^2$. For $N=37$ it is about 59 meV. One standing wave cannot satisfy two conditions at each wall; waves of different $k$ must be combined.

## Correct solution

### Exact conditions

No level has $E\le0$: a film state padded with zeros is a superposition of Bloch waves with $E(k)\ge0$, and a state on finitely many layers cannot contain $k=\pm k_0$ alone.

At a low energy $E>0$, the band equation has four real solutions $\pm k_1,\pm k_2$, with $\cos k_1$ and $\cos k_2$ equally far below and above $\cos k_0$. Put $k_1=K+q$ and $k_2=K-q$, with $q>0$. The sum and difference of the cosines give

$$\cos K\cos q=\cos k_0,\qquad E=4u\sin^2K\sin^2q .$$

Let $M=N+2$ and measure position from the film centre, $x=j-(N+1)/2$. The wave must vanish at $x=\pm(M-1)/2$ and $x=\pm(M+1)/2$. By mirror symmetry it may be taken even, $A\cos k_1x+B\cos k_2x$, or odd, with sines instead. The conditions on the right then imply those on the left. A non-zero even solution requires

$$\cos\frac{k_1(M-1)}2\cos\frac{k_2(M+1)}2-\cos\frac{k_1(M+1)}2\cos\frac{k_2(M-1)}2=0 .$$

In the first product the angles have sum $KM-q$ and difference $qM-K$; in the second, $KM+q$ and $qM+K$. The product rule for cosines turns the left side into

$$\tfrac12[\cos(KM-q)-\cos(KM+q)+\cos(qM-K)-\cos(qM+K)]$$
$$=\sin(KM)\sin q+\sin(qM)\sin K .$$

For sines, the product rule reverses the sign of the terms containing the sums. Both cases are therefore

$$\sin(qM)\sin K+\sigma\sin(KM)\sin q=0,\qquad
\sigma=\begin{cases}+1&\text{even}\\-1&\text{odd.}\end{cases}$$

### The ground doublet

For $0<qM\le\pi/2$, $\sin(qM)\ge2qM/\pi\ge(2M/\pi)\sin q$. The first term then exceeds the second in magnitude if $M\sin K>\pi/2$, so there is no root in this range. For larger $qM$, still with $q$ of order $1/M$, a root needs $\sin(qM)=O(1/M)$. The first candidates lie near $qM=\pi$. There the derivative with respect to $qM$ is $-\sin K+O(1/M)$, so each parity has one root. These two roots form the ground doublet; the next pair lies near $qM=2\pi$.

The calculation assumes $M\sin k_0\gg1$. It fails when the valleys approach each other at $k=0$ or $k=\pi$ at fixed thickness.

### Expansion

For small $q$, $\cos K=\cos k_0/\cos q$ gives

$$K=k_0-\tfrac12q^2\cot k_0+O(q^4).$$

Since $q=\pi/M+O(M^{-2})$,

$$KM=\theta+O(M^{-2}),\qquad \theta=k_0M-\frac{\pi^2\cot k_0}{2M}.$$

Set $qM=\pi+\eta$, so that $\sin(qM)=-\sin\eta$. The exact condition becomes $\sin\eta=\sigma\sin q\,\sin(KM)/\sin K$. Define

$$X=\frac{\sin\theta}{M\sin k_0}.$$

Replacing $\sin\eta$ by $\eta$, $\sin q$ by $q=(\pi+\eta)/M$, and $\sin K$ by $\sin k_0$ costs relative errors of order $M^{-2}$. Hence

$$\frac\eta\pi=\sigma X\left(1+\frac\eta\pi\right)+O(M^{-3})=\sigma X+X^2+O(M^{-3}),$$

where $\sigma^2=1$. Squaring $q=(\pi/M)(1+\eta/\pi)$ gives

$$q^2=\frac{\pi^2}{M^2}\left[1+2\sigma X+3X^2+O(M^{-3})\right].$$

The $X^2$ term is the same for both parities and cancels from the difference. The energy is $E=4u\sin^2k_0\,q^2+O(q^4)$, and the quartic term changes the difference only at order $M^{-5}$. Thus

$$E_{\rm even}-E_{\rm odd}=4u\sin^2k_0\,\frac{\pi^2}{M^2}\,4X+O(M^{-5}),$$

or

$$\boxed{E_{\rm even}-E_{\rm odd}=\frac{16\pi^2u\sin k_0}{M^3}\left[\sin\left(k_0M-\frac{\pi^2\cot k_0}{2M}\right)+O(M^{-2})\right]}$$

The valley splitting is the modulus. Its leading form, $16\pi^2u\sin k_0|\sin k_0M|/M^3$, oscillates under an inverse-cube envelope. In terms of the confinement energy $E_1=\pi^2\hbar^2/(2mM^2d^2)=4\pi^2u\sin^2k_0/M^2$, it is $4E_1|\sin k_0M|/(M\sin k_0)$. Two powers of $1/M$ come from confinement. The third arises because the parity-dependent phase $\eta$ is proportional to $q$.

The inverse cube describes the envelope, not every sequence of thicknesses. Where $\sin k_0M=0$ and $\cot k_0\ne0$, the phase correction leaves a splitting of order $M^{-4}$.

### Two limiting cases

If $v=0$, then $k_0=\pi/2$ and odd and even layers decouple. For odd $N$ they form chains of $(M-1)/2$ and $(M-3)/2$ layers. A first-neighbour chain of $n$ layers has lowest energy $2u-2u\cos[\pi/(n+1)]\approx\pi^2u/(n+1)^2$, so the splitting is

$$4\pi^2u\left[\frac1{(M-1)^2}-\frac1{(M+1)^2}\right]=\frac{16\pi^2uM}{(M^2-1)^2}\approx\frac{16\pi^2u}{M^3},$$

as the general result requires. For even $N$ the two chains are identical and the splitting vanishes.

If $|v|>4u$, there is one valley and the two lowest levels are successive box states. Diagonalising chains with $v=-6u$ at $M=159$ and 319 gives a gap varying as $M^{-2.02}$. At the same two thicknesses, which share the same $|\sin k_0M|$, the silicon-like chain gives $M^{-3.00}$.

## The film

For $N=37$, $M=39$ and the envelope is

$$\frac{16\pi^2(0.592)(0.9724)}{39^3}\ \text{eV}=1.53\ \text{meV}.$$

The phase is $k_0M=16.575\pi$, close to a maximum of $|\sin k_0M|$. For $N=38$, $k_0M=17\pi$ is a node. There the envelope is 1.42 meV and the phase correction is $1.185/40=0.0296$, which leaves 0.042 meV. The table compares the formula with matrix diagonalisation; entries are $E_{\rm even}-E_{\rm odd}$ in meV.

| $N$ | diagonalised | leading | with phase correction |
|---:|---:|---:|---:|
| 35 | −1.395 | −1.365 | −1.401 |
| 36 | 0.701 | 0.752 | 0.706 |
| 37 | 1.495 | 1.490 | 1.500 |
| 38 | 0.042 | 0.000 | 0.042 |
| 39 | −1.269 | −1.283 | −1.273 |

The splittings for $N=37$ and 38 correspond to 17 K and 0.5 K. The node at $N=38$ follows from taking the valley position as exactly 0.85. At fixed mass, a position of 0.84 gives 1.41 and 0.87 meV for $N=37$ and 38, 0.86 gives 1.04 and 0.80 meV, and 0.83 reverses the order (0.80 and 1.37 meV). The size of the envelope carries over to silicon-like inputs, but the thickness at which a node falls does not. The standing-wave answer for $N=37$ was about seven times too large. At $N=77$, where $|\sin k_0M|$ is the same as at $N=37$, diagonalisation gives 0.180 meV. The reduction by 8.3 agrees with $(79/39)^3$.

## Comparison with a real film

The thickness, mass and valley position are in the silicon regime, but a real oxide interface is neither infinitely high nor uniform. The following values come from diagonalising modified chains, with the other parameters held fixed.

- **Finite barrier.** With 3.1 eV barriers and unchanged hoppings, the splittings for $N=37$ and 38 become 1.38 and 0.11 meV.
- **Perpendicular field.** At 0.1 MV/cm, a drop of about 50 mV across the film, they become 1.93 and 1.40 meV. The field breaks the mirror symmetry and reduces the difference between the two thicknesses from 1.45 to 0.53 meV.
- **Interface step.** Two columns of 37 and 38 layers, coupled laterally by 8 meV, have a splitting of 0.75 meV, half that of the uniform 37-layer film. The value depends on the lateral coupling: it is 0.51 meV for a coupling of 1 meV and 0.80 meV for 20 meV. Two columns only sketch a step. Periodic terraces alternating between 37 and 38 layers, resolved laterally with in-plane mass $0.19\,m_e$, give about 0.7 meV for terraces 20 nm wide and about 1.1 meV for terraces 2.5 nm wide.

In these examples, a one-layer step or a perpendicular field weakens the oscillation with thickness. In a thicker film the same field removes it almost completely, because the electron is held at one wall and hardly reaches the other: at 0.1 MV/cm, chains of 72 to 84 layers all have a splitting of 1.40 meV. The splitting itself does not depend on temperature in this model, but resolving it through the level populations requires low temperature: the upper member holds 1.6% of the doublet's population at 4.2 K and 49% at 300 K, for $N=37$ and non-degenerate electrons. With in-plane mass $m_t=0.19\,m_e$, the upper member starts to fill at zero temperature at a sheet density $m_t\Delta E/(\pi\hbar^2)=1.2\times10^{11}$ cm⁻², using the zero-field splitting. A strongly inverted channel near $10^{13}$ cm⁻² carries a field of order 1 MV/cm. At 1 MV/cm an 80-layer chain has a splitting of 14 meV and an onset near $1.1\times10^{12}$ cm⁻², still below that density. Interface chemistry, strain, spin-orbit coupling and electron interaction are absent, so these splittings are model values, not predictions for a particular wafer.
